# Real-energy lines in the complex k plane at a band extremum: test program

```python
# Result under test: at a nondegenerate quadratic band extremum k0,
#   E = E0 + A q^2 + B q^3 + ...,  q = k - k0,
# the lines of real energy in the complex k plane cross at 90 degrees. The real
# (propagating) branch is joined to an evanescent one, with Re q = B/(2A) (Im q)^2.
# Two-wave gap: t = hbar^2/2m, G = reciprocal vector, W = t G^2/4, V = Fourier
# coefficient of the potential, e = E - W:
#   t q^2 = e + 2W - sqrt(4W^2 + 4We + V^2).
# Example: bcc lithium along [110] near the zone-face point N, rough parameters.
# Units: eV and nm; the asymmetric test chain is dimensionless.
import itertools
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

# ---------- asymmetric chain: extremum away from any symmetry point ----------
hop1, hop2, phase = 1.0, 0.3, 0.7


def chain(k):
    return -2*hop1*np.cos(k) - 2*hop2*np.cos(2*k + phase)


def chain_slope(k):
    return 2*hop1*np.sin(k) + 4*hop2*np.sin(2*k + phase)


k0 = brentq(chain_slope, -0.6, 0.3, xtol=1e-15)
E0 = chain(k0)
A_chain = (2*hop1*np.cos(k0) + 8*hop2*np.cos(2*k0 + phase))/2
B_chain = (-2*hop1*np.sin(k0) - 16*hop2*np.sin(2*k0 + phase))/6


def chain_roots(energy):
    """Two wavenumbers nearest k0, from the polynomial in exp(ik)."""
    lam = np.roots([hop2*np.exp(1j*phase), hop1, energy, hop1,
                    hop2*np.exp(-1j*phase)])
    q = -1j*np.log(lam) - k0
    return q[np.argsort(abs(q))][:2]


print("Asymmetric chain (dimensionless)")
print(f"hoppings {hop1}, {hop2}; phase {phase} rad")
print(f"k0 = {k0:.5f}, E0 = {E0:.5f}")
print(f"A = {A_chain:.4f}, B = {B_chain:.4f}")
angles = []
for d in (0.1, 0.01, 0.001):
    inside, outside = chain_roots(E0 + d), chain_roots(E0 - d)
    assert np.max(abs(inside.imag)) < 1e-9
    q_prop = inside[np.argmax(inside.real)]
    q_evan = outside[np.argmax(outside.imag)]
    angles.append(np.degrees(np.angle(q_evan/q_prop)))
    print(f"|E-E0| = {d}: turn between roots = {angles[-1]:.3f} deg")
assert abs(angles[2] - 90) < abs(angles[1] - 90) < abs(angles[0] - 90)
assert abs(angles[2] - 90) < 0.2
bend = q_evan.real/q_evan.imag**2
assert abs(bend/(B_chain/(2*A_chain)) - 1) < 0.02
print(f"Re q/(Im q)^2: roots {bend:.5f}, B/2A {B_chain/(2*A_chain):.5f}")

# retarded root: right-moving inside the band, right-decaying outside
ret = chain_roots(E0 + 0.01 + 1e-6j)
ret = ret[np.argmax(ret.imag)]
assert ret.imag > 0 and chain_slope(k0 + ret.real) > 0

circle = np.exp(2j*np.pi*(np.arange(3600) + 0.5)/3600)
for energy in (E0 - 0.02, E0 + 0.02):
    values = chain(k0 + 0.3*circle) - energy
    winding = np.sum(np.angle(np.roll(values, -1)/values))/(2*np.pi)
    assert abs(winding - 2) < 1e-8
print(f"roots near k0 by winding number = {winding:.0f}")


def line_count(band, centre):
    """Number of real-energy lines through centre, from signs on a circle."""
    s = np.sign(np.imag(band(centre + 0.1*circle)))
    return np.count_nonzero(s != np.roll(s, 1))//2


orders = {2: line_count(chain, k0),
          3: line_count(lambda k: np.sin(k) - np.sin(2*k)/2, 0),
          4: line_count(lambda k: -2*np.cos(k) + np.cos(2*k)/2, 0)}
for n, found in orders.items():
    assert found == n
    print(f"order {n}: {found} lines, mean spacing {180/found:.0f} deg")

# ---------- lithium along [110], expansion about N ----------
a, V, tau = 0.35, 1.5, 10e-15          # nm, eV, s: rough typical values
t = sc.hbar**2/(2*sc.m_e)/sc.e*1e18    # eV nm^2
G = 2*np.pi*np.sqrt(2)/a
W = t*G**2/4


def wave_model(max_square, k_par=0.0, collinear=False):
    """H(q) = H0 + q H1 + t q^2 in plane waves; k_par lies along [001]."""
    waves = []
    for g in itertools.product(range(-6, 7), repeat=3):
        p = np.array(g) + np.array([0.5, 0.5, 0.0])
        if sum(g) % 2 or p @ p > max_square:
            continue
        if collinear and (g[0] != g[1] or g[2] != 0):
            continue
        waves.append(p)
    waves = np.array(waves)
    gap2 = np.sum((waves[:, None] - waves[None])**2, axis=2)
    p = waves*2*np.pi/a + np.array([0, 0, k_par])
    H0 = np.diag(t*np.sum(p**2, axis=1)) + V*(abs(gap2 - 2) < 1e-9)
    H1 = np.diag(2*t*(p[:, 0] + p[:, 1])/np.sqrt(2))
    return H0, H1


def near_roots(model, energy, radius=5.0):
    """All complex q with |q| < radius at the given energy."""
    H0, H1 = model
    one = np.eye(len(H0))
    q = np.linalg.eigvals(np.block([[0*one, one],
                                    [-(H0 - energy*one)/t, -H1/t]]))
    return q[abs(q) < radius]


def levels(model, q):
    return np.linalg.eigvalsh(model[0] + q*model[1] + t*q*q*np.eye(len(model[0])))


def lower_curvature(model, h=0.01):
    return (levels(model, h)[0] - 2*levels(model, 0)[0]
            + levels(model, -h)[0])/(2*h*h)


def q_squared(energy):
    e = energy - W
    return (e + 2*W - np.sqrt(4*W**2 + 4*W*e + V**2 + 0j))/t


two = wave_model(0.6)
assert len(two[0]) == 2
low, high = levels(two, 0)
assert abs(low - (W - V)) < 1e-10 and abs(high - (W + V)) < 1e-10
A = t*(1 - 2*W/V)
assert abs(lower_curvature(two)/A - 1) < 1e-3
for energy in (low - 0.1, low + 0.1, W, high + 0.1, low + 0.03j):
    found = near_roots(two, energy)
    assert len(found) == 2
    assert np.max(abs(found**2 - q_squared(energy))) < 1e-8

# real-space check of the eigenproblem: integrate over one lattice period
period = 2*np.pi/G
line_model = wave_model(30, collinear=True)


def schroedinger(x, y):
    c = (2*V*np.cos(G*x) - W)/t
    return [y[1], c*y[0], y[3], c*y[2]]


end = solve_ivp(schroedinger, (0, period), [1, 0, 0, 1], method="DOP853",
                rtol=1e-11, atol=1e-12).y[:, -1]
kappa_space = np.arccosh(-(end[0] + end[3])/2)/period
kappa_waves = np.max(near_roots(line_model, W).imag)
assert abs(kappa_space/kappa_waves - 1) < 1e-5

# follow the retarded root from the lower band through the gap to the upper one
scan = np.arange(low - 0.5, high + 0.5, 0.002)
path = []
for energy in scan:
    found = near_roots(two, energy + 1e-5j)
    assert len(found) == 2
    up = found[found.imag > 0]
    assert len(up) == 1
    path.append(up[0])
path = np.array(path)
largest_step = np.max(abs(np.diff(path)))
assert largest_step < 0.15
assert path[0].real < 0 < path[-1].real
for q, band in ((path[0].real, 0), (path[-1].real, 1)):
    assert levels(two, q + 1e-3)[band] > levels(two, q - 1e-3)[band]
kappa_max = V/(t*G)
e_turn = W - V**2/(4*W)
assert abs(np.max(path.imag)/kappa_max - 1) < 1e-4
assert abs(scan[np.argmax(path.imag)] - e_turn) < 0.01
sheets = np.linalg.eigvals(two[0] + 1j*kappa_max*two[1]
                           - t*kappa_max**2*np.eye(2))
assert abs(sheets[0] - sheets[1]) < 1e-5

detuning = 0.1
q_below = np.sqrt(q_squared(low - detuning).real)
kappa = np.sqrt(-q_squared(low + detuning).real)
print("Lithium [110], two-wave model")
print(f"inputs: a = {a} nm, V = {V} eV, tau = {tau*1e15:.0f} fs")
print(f"t = {t:.5f} eV nm^2, G = {G:.3f} 1/nm, W = {W:.3f} eV")
print(f"band edges = {low:.3f} and {high:.3f} eV")
print(f"lower-edge A = {A:.4f} eV nm^2, mass = {t/A:.4f} m_e")
print(f"{detuning} eV below lower edge: |q| = {q_below:.4f} 1/nm")
print(f"{detuning} eV above lower edge: kappa = {kappa:.4f} 1/nm")
print(f"quadratic law for both = {np.sqrt(detuning/abs(A)):.4f} 1/nm")
print(f"amplitude decay length 1/kappa = {1/kappa:.3f} nm")
print(f"density factor over 1 nm = {np.exp(-2*kappa):.4f}")
print(f"largest kappa = {kappa_max:.4f} 1/nm at E = {e_turn:.3f} eV")
print(f"density factor there over 1 nm = {np.exp(-2*kappa_max):.4f}")
print(f"path: q start = {path[0].real:.3f}, end = {path[-1].real:.3f} 1/nm")
print(f"path: start {scan[0]:.3f} eV, end {scan[-1]:.3f} eV")
print(f"mid-gap kappa, collinear waves = {kappa_waves:.5f} 1/nm")
print(f"mid-gap kappa, real space = {kappa_space:.5f} 1/nm")

# ---------- effects left out of the two-wave model ----------
many = wave_model(9)
low_m, high_m = levels(many, 0)[:2]
for model, edge in ((two, low), (many, low_m)):
    inside, outside = near_roots(model, edge - 0.01), near_roots(model, edge + 0.01)
    assert len(inside) == len(outside) == 2
    assert np.max(abs(inside.imag)) < 1e-6 < np.min(abs(inside.real))
    assert np.max(abs(outside.real)) < 1e-6 < np.min(abs(outside.imag))
gap_scan = np.linspace(low_m, high_m, 63)[1:-1]
kappa_max_m = max(np.max(near_roots(many, E).imag) for E in gap_scan)
kappa_m = np.max(near_roots(many, low_m + detuning).imag)
print(f"Neglected: other plane waves ({len(many[0])} waves in all)")
print(f"edges = {low_m:.3f} and {high_m:.3f} eV")
print(f"gap = {high_m - low_m:.3f} eV, two-wave gap = {high - low:.3f} eV")
print(f"lower-edge mass = {t/lower_curvature(many):.4f} m_e")
print(f"kappa {detuning} eV above its lower edge = {kappa_m:.4f} 1/nm")
print(f"largest kappa = {kappa_max_m:.3f} 1/nm")

gamma = sc.hbar/(2*tau)/sc.e
rounded = near_roots(two, low + 1j*gamma)
rounded = rounded[np.argmax(rounded.imag)]
predicted = np.sqrt(gamma/abs(A))*np.exp(0.75j*np.pi)
assert abs(rounded/predicted - 1) < 0.03
print("Neglected: lifetime, heat, parallel momentum")
print(f"hbar/(2 tau) = {gamma:.4f} eV")
print(f"q at lower edge = {rounded.real:.3f} + {rounded.imag:.3f}i 1/nm")
kT = sc.k*300/sc.e
k_minus = np.sqrt(-q_squared(low + detuning - kT).real)
k_plus = np.sqrt(-q_squared(low + detuning + kT).real)
print(f"kT at 300 K = {kT:.4f} eV")
print(f"kappa at {detuning} eV -/+ kT = {k_minus:.3f}, {k_plus:.3f} 1/nm")
k_par = np.sqrt(detuning/t)
closed = near_roots(wave_model(0.6, 0.95*k_par), low + detuning)
opened = near_roots(wave_model(0.6, 1.05*k_par), low + detuning)
assert np.max(abs(closed.real)) < 1e-6 < np.min(abs(closed.imag))
assert np.max(abs(opened.imag)) < 1e-6 < np.min(abs(opened.real))
print(f"k_par that lifts the edge by {detuning} eV = {k_par:.3f} 1/nm")
fermi = t*(3*np.pi**2*2/a**3)**(2/3)
print(f"free-electron Fermi energy = {fermi:.3f} eV")
print(f"same minus two-wave lower edge (V shifts only the edge here, so not the metal's margin) = {fermi - low:.3f} eV")
print("tests ok")
```

Printed output:

```
Asymmetric chain (dimensionless)
hoppings 1.0, 0.3; phase 0.7 rad
k0 = -0.18994, E0 = -2.53355
A = 2.1211, B = -0.1888
|E-E0| = 0.1: turn between roots = 90.546 deg
|E-E0| = 0.01: turn between roots = 90.175 deg
|E-E0| = 0.001: turn between roots = 90.055 deg
Re q/(Im q)^2: roots -0.04450, B/2A -0.04451
roots near k0 by winding number = 2
order 2: 2 lines, mean spacing 90 deg
order 3: 3 lines, mean spacing 60 deg
order 4: 4 lines, mean spacing 45 deg
Lithium [110], two-wave model
inputs: a = 0.35 nm, V = 1.5 eV, tau = 10 fs
t = 0.03810 eV nm^2, G = 25.388 1/nm, W = 6.139 eV
band edges = 4.639 and 7.639 eV
lower-edge A = -0.2738 eV nm^2, mass = -0.1392 m_e
0.1 eV below lower edge: |q| = 0.6174 1/nm
0.1 eV above lower edge: kappa = 0.5913 1/nm
quadratic law for both = 0.6044 1/nm
amplitude decay length 1/kappa = 1.691 nm
density factor over 1 nm = 0.3065
largest kappa = 1.5507 1/nm at E = 6.048 eV
density factor there over 1 nm = 0.0450
path: q start = -1.498, end = 1.267 1/nm
path: start 4.139 eV, end 8.137 eV
mid-gap kappa, collinear waves = 1.54008 1/nm
mid-gap kappa, real space = 1.54008 1/nm
Neglected: other plane waves (56 waves in all)
edges = 4.225 and 6.079 eV
gap = 1.854 eV, two-wave gap = 3.000 eV
lower-edge mass = -0.0874 m_e
kappa 0.1 eV above its lower edge = 0.4637 1/nm
largest kappa = 0.991 1/nm
Neglected: lifetime, heat, parallel momentum
hbar/(2 tau) = 0.0329 eV
q at lower edge = -0.243 + 0.247i 1/nm
kT at 300 K = 0.0259 eV
kappa at 0.1 eV -/+ kT = 0.512, 0.660 1/nm
k_par that lifts the edge by 0.1 eV = 1.620 1/nm
free-electron Fermi energy = 4.725 eV
same minus two-wave lower edge (V shifts only the edge here, so not the metal's margin) = 0.086 eV
tests ok
```
